# Spin integration of the coupled-cluster doubles equations for a closed-shell reference: a program that tests the result

```python
"""Closed-shell coupled-cluster doubles (CCD): spin integration for an RHF reference.

Result under test: for a singlet cluster operator T the same-spin doubles
amplitudes and residuals are the antisymmetrized opposite-spin ones,
    t_aa[i,j,a,b] = t_ab[i,j,a,b] - t_ab[i,j,b,a],
so that solving the alpha-beta equation solves all spin blocks.

Symbols: i,j,k,l occupied and a,b,c,d virtual orbitals; arrays are t[i,j,a,b];
t_aa, t_ab, t_bb are alpha-alpha, alpha-beta, beta-beta blocks;
g[p,q,r,s] = <pq|rs> spatial integral; f Fock matrix; energies in hartree.
The independent road is exp(-T) H exp(T)|0> with explicit determinant matrices.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

rng = np.random.default_rng(7)


def es(spec, *arrays):
    return np.einsum(spec, *arrays, optimize=True)


def swap_ij(x):
    return x.transpose(1, 0, 2, 3)


def swap_ab(x):
    return x.transpose(0, 1, 3, 2)


def swap_pairs(x):
    return x.transpose(1, 0, 3, 2)


def biggest(x):
    return float(np.max(np.abs(x)))


# ---------- LiH molecule, RHF orbitals and integrals ----------
distance = 1.60
mol = gto.M(atom=[("Li", (0, 0, 0)), ("H", (0, 0, distance))],
            basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-8
mf.kernel()
C = mf.mo_coeff
n = C.shape[1]
no = mol.nelectron // 2
nv = n - no
h = C.T @ mf.get_hcore() @ C
chem = ao2mo.restore(1, ao2mo.kernel(mol, C), n)
g = chem.transpose(0, 2, 1, 3)
O, V = slice(0, no), slice(no, n)
f = h + 2 * es("pkqk->pq", g[:, O, :, O]) - es("pkkq->pq", g[:, O, O, :])

# ---------- determinant matrices in the M_s = 0 space ----------
strings = list(combinations(range(n), no))
position = {s: m for m, s in enumerate(strings)}
ns = len(strings)
one = np.zeros((n, n, ns, ns))
for col, occ in enumerate(strings):
    for q in occ:
        rest = tuple(x for x in occ if x != q)
        for p in range(n):
            if p in rest:
                continue
            sign = (-1) ** (occ.index(q) + sum(x < p for x in rest))
            one[p, q, position[tuple(sorted(rest + (p,)))], col] = sign
dim = ns * ns
eye = np.eye(ns)
op_a = np.einsum("pqIJ,KL->pqIKJL", one, eye).reshape(n, n, dim, dim)
op_b = np.einsum("pqKL,IJ->pqIKJL", one, eye).reshape(n, n, dim, dim)
E = op_a + op_b
inner = np.tensordot(chem, E, axes=([2, 3], [0, 1]))
H = np.tensordot(h - 0.5 * es("pqqs->ps", chem), E, axes=([0, 1], [0, 1]))
H = H + 0.5 * np.matmul(E, inner).sum(axis=(0, 1))
S2 = no * np.eye(dim) - np.matmul(op_a.transpose(1, 0, 2, 3), op_b).sum(axis=(0, 1))
ref = np.zeros(dim)
ref[0] = 1.0
assert abs(H[0, 0] + mol.energy_nuc() - mf.e_tot) < 1e-8
assert biggest(H @ S2 - S2 @ H) < 1e-9
assert biggest(S2 @ ref) < 1e-12

exc_a, exc_b = op_a[V, O], op_b[V, O]          # indexed [a, i]
ket_a, ket_b = exc_a[..., 0], exc_b[..., 0]    # singly excited determinants
states = {"aa": es("aiuv,bjv->ijabu", exc_a, ket_a),
          "ab": es("aiuv,bjv->ijabu", exc_a, ket_b),
          "bb": es("aiuv,bjv->ijabu", exc_b, ket_b)}


def cluster(t_aa, t_ab, t_bb):
    """Doubles operator from three independent spin blocks."""
    total = np.zeros((dim, dim))
    for weight, t, left, right in ((0.25, t_aa, exc_a, exc_a),
                                   (1.0, t_ab, exc_a, exc_b),
                                   (0.25, t_bb, exc_b, exc_b)):
        partner = np.tensordot(t.transpose(2, 0, 3, 1), right, axes=([2, 3], [0, 1]))
        total += weight * np.matmul(left, partner).sum(axis=(0, 1))
    return total


def exp_on(T, vec):
    """exp(T) on a vector; the series ends because T only excites."""
    out, term = vec.copy(), vec.copy()
    for m in range(1, 2 * no + 1):
        term = T @ term / m
        out = out + term
    return out


def transformed(T):
    return exp_on(-T, H @ exp_on(T, ref))


def project(vec):
    return {key: s @ vec for key, s in states.items()}


# ---------- spin-orbital CCD equation ----------
d2 = np.eye(2)
gs = np.einsum("pqrs,xz,yw->xpyqzrws", g, d2, d2).reshape((2 * n,) * 4)
gs = gs - gs.transpose(0, 1, 3, 2)
fs = np.kron(d2, f)
so = np.array([s * n + i for s in range(2) for i in range(no)])
sv = np.array([s * n + a for s in range(2) for a in range(no, n)])


def block(*idx):
    return gs[np.ix_(*idx)]


oovv, vvvv, oooo = block(so, so, sv, sv), block(sv, sv, sv, sv), block(so, so, so, so)
ovvo = block(so, sv, sv, so)
fs_oo, fs_vv = fs[np.ix_(so, so)], fs[np.ix_(sv, sv)]


def join(t_aa, t_ab, t_bb):
    t = np.zeros((2, no, 2, no, 2, nv, 2, nv))
    t[0, :, 0, :, 0, :, 0, :] = t_aa
    t[1, :, 1, :, 1, :, 1, :] = t_bb
    t[0, :, 1, :, 0, :, 1, :] = t_ab
    t[1, :, 0, :, 1, :, 0, :] = swap_pairs(t_ab)
    t[0, :, 1, :, 1, :, 0, :] = -swap_ab(t_ab)
    t[1, :, 0, :, 0, :, 1, :] = -swap_ij(t_ab)
    return t.reshape(2 * no, 2 * no, 2 * nv, 2 * nv)


def split(t):
    t = t.reshape(2, no, 2, no, 2, nv, 2, nv)
    return {"aa": t[0, :, 0, :, 0, :, 0, :], "ab": t[0, :, 1, :, 0, :, 1, :],
            "bb": t[1, :, 1, :, 1, :, 1, :]}


def residual_spin_orbital(t):
    Fv = fs_vv - 0.5 * es("klcd,klbd->bc", oovv, t)
    Fo = fs_oo + 0.5 * es("klcd,jlcd->kj", oovv, t)
    virt = es("bc,ijac->ijab", Fv, t)
    occ = es("kj,ikab->ijab", Fo, t)
    ring = es("kbcj,ikac->ijab", ovvo, t)
    ring = ring + 0.5 * es("klcd,ikac,ljdb->ijab", oovv, t, t)
    ring = ring - swap_ij(ring)
    ring = ring - swap_ab(ring)
    holes = oooo + 0.5 * es("klcd,ijcd->klij", oovv, t)
    return (oovv + virt - swap_ab(virt) - occ + swap_ij(occ) + ring
            + 0.5 * es("abcd,ijcd->ijab", vvvv, t)
            + 0.5 * es("klij,klab->ijab", holes, t))


# ---------- spin-integrated alpha-beta equation ----------
v = g[O, O, V, V]


def residual_alpha_beta(t):
    u = t - swap_ab(t)
    w = 2 * t - swap_ab(t)
    Fv = f[V, V] - es("klcd,klbd->bc", v, w)
    Fo = f[O, O] + es("klcd,jlcd->kj", v, w)
    X = es("bc,ijac->ijab", Fv, t) - es("kj,ikab->ijab", Fo, t)
    X = X + es("kbcj,ikac->ijab", g[O, V, V, O], w)
    X = X - es("kbjc,ikac->ijab", g[O, V, O, V], t)
    X = X - es("kbic,kjac->ijab", g[O, V, O, V], t)
    holes = g[O, O, O, O] + es("klcd,ijcd->klij", v, t)
    return (v + X + swap_pairs(X) + es("abcd,ijcd->ijab", g[V, V, V, V], t)
            + es("klij,klab->ijab", holes, t)
            + es("klcd,ikac,ljdb->ijab", v, w, w)
            - es("kldc,ikac,ljdb->ijab", v, u, t)
            - es("kldc,ikac,ljdb->ijab", v, t, u)
            + es("kldc,kjac,ildb->ijab", v, t, t))


def relation_error(r):
    anti = r["ab"] - swap_ab(r["ab"])
    return max(biggest(r["aa"] - anti), biggest(r["bb"] - anti),
               biggest(r["ab"] - swap_pairs(r["ab"])))


# ---------- tests at random amplitudes ----------
def random_blocks(scale):
    def anti():
        x = rng.normal(size=(no, no, nv, nv)) * scale
        x = x - swap_ij(x)
        return x - swap_ab(x)
    return anti(), rng.normal(size=(no, no, nv, nv)) * scale, anti()


broken = random_blocks(0.05)
r_def = project(transformed(cluster(*broken)))
r_so = split(residual_spin_orbital(join(*broken)))
err_so = max(biggest(r_def[k] - r_so[k]) for k in r_def)
assert err_so < 1e-10
violation_broken = relation_error(r_def)
assert violation_broken > 1e-3                 # a non-singlet T must violate it

t_rand = rng.normal(size=(no, no, nv, nv)) * 0.05
t_rand = t_rand + swap_pairs(t_rand)
u_rand = t_rand - swap_ab(t_rand)
T_rand = cluster(u_rand, t_rand, u_rand)
E_exc = E[V, O]
pair = np.tensordot(t_rand.transpose(2, 0, 3, 1), E_exc, axes=([2, 3], [0, 1]))
assert biggest(T_rand - 0.5 * np.matmul(E_exc, pair).sum(axis=(0, 1))) < 1e-12
assert biggest(T_rand @ S2 - S2 @ T_rand) < 1e-10
vec = transformed(T_rand)
assert biggest(S2 @ vec) < 1e-9
r_def = project(vec)
err_ab = biggest(r_def["ab"] - residual_alpha_beta(t_rand))
err_relation = relation_error(r_def)
assert err_ab < 1e-10 and err_relation < 1e-10

singles = rng.normal(size=(nv, no)) * 0.05
T_sd = T_rand + np.tensordot(singles, E_exc, axes=([0, 1], [0, 1]))
vec = transformed(T_sd)
err_singles = max(relation_error(project(vec)), biggest(ket_a @ vec - ket_b @ vec))
assert err_singles < 1e-10


# ---------- two independent solutions for LiH ----------
def solve(residual, t, e_occ, e_vir):
    gap = (e_vir[None, None, :, None] + e_vir[None, None, None, :]
           - e_occ[:, None, None, None] - e_occ[None, :, None, None])
    for cycle in range(1, 601):
        r = residual(t)
        if biggest(r) < 1e-11:
            return t, cycle
        t = t - r / gap
    raise AssertionError("amplitude iteration did not converge")


eps = np.diag(f)
t, cycles_ab = solve(residual_alpha_beta, np.zeros((no, no, nv, nv)), eps[O], eps[V])
u = t - swap_ab(t)
guess = join(*random_blocks(0.005))
guess_error = relation_error(split(guess))
t_so, cycles_so = solve(residual_spin_orbital, guess, np.diag(fs_oo), np.diag(fs_vv))
full = split(t_so)
final_error = relation_error(full)
assert guess_error > 1e-3 and final_error < 1e-8
assert biggest(full["ab"] - t) < 1e-8 and biggest(full["aa"] - u) < 1e-8

T_sol = cluster(u, t, u)
r_sol = project(transformed(T_sol))
all_blocks = max(biggest(x) for x in r_sol.values())
assert all_blocks < 1e-9
e_os = float(np.sum(v * t))
e_ss = float(np.sum(v * u))
e_ccd = e_os + e_ss
e_def = float(ref @ H @ exp_on(T_sol, ref)) - H[0, 0]
e_ss_so = 0.25 * float(np.sum((v - swap_ab(v)) * (full["aa"] + full["bb"])))
e_so = 0.25 * float(np.sum(oovv * t_so))
assert abs(e_ccd - e_def) < 1e-10
assert abs(e_ccd - e_so) < 1e-8 and abs(e_ss - e_ss_so) < 1e-8
e_fci = float(np.linalg.eigvalsh(H)[0]) - H[0, 0]

pairs = no * nv
same_spin = (no * (no - 1) // 2) * (nv * (nv - 1) // 2)
i, j, a, b = np.unravel_index(np.argmax(np.abs(u)), u.shape)
if i > j:
    i, j, a, b = j, i, b, a
nonzero = sum(abs(u[p, q, c, d]) > 1e-7 for p, q in combinations(range(no), 2)
              for c, d in combinations(range(nv), 2))
joule = physical_constants["Hartree energy"][0]

print("LiH molecule, RHF/STO-3G, all electrons correlated")
print(f"Li-H distance (chosen): {distance:.2f} angstrom")
print(f"occupied / virtual spatial orbitals: {no} / {nv}")
print(f"determinants with M_s = 0: {dim}")
print(f"RHF total energy: {mf.e_tot:.8f} hartree")
print("Orbital energies (hartree): " + " ".join(f"{x:.5f}" for x in eps))
print("-- tests at random amplitudes, largest deviations (hartree) --")
print(f"spin-orbital equation vs definition: {err_so:.1e}")
print(f"alpha-beta equation vs definition: {err_ab:.1e}")
print(f"residual spin relations, singlet T2: {err_relation:.1e}")
print(f"residual spin relations, singlet T1+T2: {err_singles:.1e}")
print(f"residual spin relations, non-singlet T2: {violation_broken:.4f}")
print("-- numbers of unknowns --")
print(f"alpha-beta amplitudes, no pair symmetry: {pairs**2}")
print(f"alpha-beta amplitudes, with pair symmetry: {pairs*(pairs+1)//2}")
print(f"independent alpha-alpha amplitudes: {same_spin}")
print(f"all three spin blocks together: {pairs**2 + 2*same_spin}")
print("-- solutions --")
print(f"iterations, alpha-beta equation alone: {cycles_ab}")
print(f"iterations, full spin-orbital equations: {cycles_so}")
print(f"spin-relation error of non-singlet guess: {guess_error:.4f}")
print(f"spin-relation error after convergence: {final_error:.1e}")
print(f"largest residual, all blocks, from alpha-beta solution: {all_blocks:.1e} hartree")
print("-- largest same-spin amplitude (orbitals numbered from 1) --")
print(f"i, j, a, b: {i+1}, {j+1}, {a+no+1}, {b+no+1}")
print(f"t_ij^ab (alpha-beta): {t[i,j,a,b]:.8f}")
print(f"t_ij^ba (alpha-beta): {t[i,j,b,a]:.8f}")
print(f"difference t_ij^ab - t_ij^ba: {u[i,j,a,b]:.8f}")
print(f"alpha-alpha amplitude, spin-orbital solution: {full['aa'][i,j,a,b]:.8f}")
print(f"independent alpha-alpha amplitudes above 1e-7: {nonzero}")
print("-- correlation energies --")
print(f"opposite-spin part: {e_os:.8f} hartree")
print(f"same-spin part (both spins): {e_ss:.8f} hartree")
print(f"CCD, alpha-beta equation alone: {e_ccd:.8f} hartree")
print(f"CCD, full spin-orbital equations: {e_so:.8f} hartree")
print(f"CCD in SI: {e_ccd*joule:.5e} J")
print(f"full CI in the same basis: {e_fci:.8f} hartree")
print(f"CCD minus full CI: {e_ccd-e_fci:.8f} hartree")
print("success")
```

Running it gives:

```
LiH molecule, RHF/STO-3G, all electrons correlated
Li-H distance (chosen): 1.60 angstrom
occupied / virtual spatial orbitals: 2 / 4
determinants with M_s = 0: 225
RHF total energy: -7.86186477 hartree
Orbital energies (hartree): -2.34876 -0.28527 0.07822 0.16394 0.16394 0.54771
-- tests at random amplitudes, largest deviations (hartree) --
spin-orbital equation vs definition: 5.3e-16
alpha-beta equation vs definition: 2.3e-15
residual spin relations, singlet T2: 3.9e-16
residual spin relations, singlet T1+T2: 4.7e-16
residual spin relations, non-singlet T2: 0.5420
-- numbers of unknowns --
alpha-beta amplitudes, no pair symmetry: 64
alpha-beta amplitudes, with pair symmetry: 36
independent alpha-alpha amplitudes: 6
all three spin blocks together: 76
-- solutions --
iterations, alpha-beta equation alone: 29
iterations, full spin-orbital equations: 29
spin-relation error of non-singlet guess: 0.0166
spin-relation error after convergence: 1.8e-12
largest residual, all blocks, from alpha-beta solution: 5.1e-12 hartree
-- largest same-spin amplitude (orbitals numbered from 1) --
i, j, a, b: 1, 2, 6, 3
t_ij^ab (alpha-beta): -0.00076140
t_ij^ba (alpha-beta): -0.00030212
difference t_ij^ab - t_ij^ba: -0.00045928
alpha-alpha amplitude, spin-orbital solution: -0.00045928
independent alpha-alpha amplitudes above 1e-7: 1
-- correlation energies --
opposite-spin part: -0.02000947 hartree
same-spin part (both spins): -0.00000104 hartree
CCD, alpha-beta equation alone: -0.02001050 hartree
CCD, full spin-orbital equations: -0.02001050 hartree
CCD in SI: -8.72407e-20 J
full CI in the same basis: -0.02045961 hartree
CCD minus full CI: 0.00044911 hartree
success
```
